# Finite-Size Energy of a Localized Gaussian Charge in a Cubic Supercell

## 1. Definitions and conventions

A defect of charge $qe$ is represented by the density $q\,n(\mathbf r)$, with

$$n(\mathbf r)=\frac{e^{-r^2/2s^2}}{(2\pi s^2)^{3/2}},\qquad \int n\,d^3r=1,\qquad \langle r^2\rangle=3s^2 .$$

Here $s$ is the standard deviation along one axis. The charge sits in a linear, uniform, isotropic medium with dielectric constant $\varepsilon$, the same at all wavevectors. Rydberg atomic units are used: $e^2=2$, lengths in bohr, energies in Ry. The prefactor $e^2/2$ of an electrostatic self-energy is then 1.

*Isolated* means one such charge in an infinite medium. *Periodic* means a copy at every site $\mathbf R$ of a simple cubic lattice of side $L$, plus a uniform background of charge $-q$ per cell, screened by the same $\varepsilon$. The energy is counted per cell. Charge plus background is neutral, so a constant added to the potential does not change this energy. I choose zero mean potential, which makes the background's own contribution vanish.

Both energies are written as $q^2/\varepsilon$ times a reduced energy of dimension 1/length. The quantity wanted is

$$S(s)=\frac{\varepsilon}{q^2}\,(E_{\rm per}-E_{\rm iso}).$$

To recover the isolated energy from a periodic calculation one adds $-(q^2/\varepsilon)S$.

## 2. Simple case: a point charge

For $s\to0$ each energy diverges, but the difference is finite. It is the potential at the charge due to everything except the charge itself. The only length left is $L$, so

$$S(0)=-\frac{\alpha}{L},$$

with $\alpha$ a pure number. To find it, divide space into neutral cubes, each holding a unit point charge and its share $-1/L^3$ of background. Let $J$ be the integral of $1/r$ over a unit cube centred on the origin. A cube of side $(2N+1)L$ then has the integral $(2N+1)^2L^2J$, and the potential at the origin from all cubes inside it, without the central point charge, is

$$\frac1L\Big[\sum_{\mathbf m\ne0}\frac1{|\mathbf m|}-(2N+1)^2J\Big],\qquad |m_i|\le N .$$

**The value of $J$.** Since $\nabla\cdot(\mathbf r/r)=2/r$, the divergence theorem turns $J$ into half the flux of $\mathbf r/r$ through six faces at distance $1/2$:

$$J=\frac32\int_{\rm face}\frac{dx\,dy}{\sqrt{x^2+y^2+1/4}} .$$

Polar coordinates on the eight equal triangles of the face give $4\int_0^{\pi/4}\sqrt{1+\sec^2\phi}\,d\phi-\pi$ for the face integral. With $u=\sin\phi$ the antiderivative is $\arcsin(u/\sqrt2)+\operatorname{artanh}(u/\sqrt{2-u^2})$. At $u=1/\sqrt2$ this equals $\pi/6+\tfrac12\ln(2+\sqrt3)$, so $J=3\ln(2+\sqrt3)-\pi/2$.

**The mean potential.** The sum over cubes does not yet have zero mean. One neutral cube has density $\rho=\delta(\mathbf r)-1/L^3$. For small $k$, cubic symmetry gives $\rho_k\simeq-(k^2/6)\int\rho r^2d^3r$. The integral of its potential over all space is the $k\to0$ limit of $4\pi\rho_k/k^2$. Dividing by $L^3$ gives the mean potential of the array:

$$-\frac{2\pi}{3L^3}\int\rho r^2d^3r=-\frac{2\pi}{3L^3}\Big(-\frac{L^2}{4}\Big)=\frac{\pi}{6L}.$$

Subtracting it,

$$-\alpha=\lim_{N\to\infty}\Big[\sum_{\mathbf m\ne0}\frac1{|\mathbf m|}-(2N+1)^2J\Big]-\frac\pi6 .$$

A distant cube has no dipole or quadrupole, so its potential falls as $R^{-5}$ and the truncation error as $(2N+1)^{-2}$. Removing that error by extrapolation from $N=20$ and $N=40$ gives $\alpha=2.837297$.

The negative sign of $S(0)$ means that the charge is stabilized by the background around it more than it is repelled by its images.

## 3. Giving the charge a width: a first estimate

Let $\Delta\phi(\mathbf r)$ be the reduced potential of the point-charge lattice minus $1/r$. The point source at the origin cancels, leaving the background:

$$\nabla^2\Delta\phi=\frac{4\pi}{L^3}\quad\text{for } r<L .$$

A particular solution is $2\pi r^2/3L^3$, because $\nabla^2r^2=6$. What remains is harmonic. Cubic symmetry allows it a constant and then nothing below angular momentum $l=4$. Since $\Delta\phi$ is $1/L$ times a function of $\mathbf r/L$,

$$\Delta\phi=-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}+\frac{c\,K_4(\mathbf r)}{L^5}+\dots,\qquad K_4=x^4+y^4+z^4-\tfrac35r^4 ,$$

with $c$ a number.

The reduced energy difference is $\Delta\phi$ averaged over the separation of two points drawn independently from $n$. That separation is again Gaussian, with variance $2s^2$ per axis and mean square $6s^2$. Being spherical, it averages $K_4$ and all higher harmonics to zero. Hence

$$S\simeq-\frac\alpha L+\frac{2\pi}{3L^3}\,6s^2=-\frac\alpha L+\frac{4\pi s^2}{L^3}.$$

The second term is positive because a spread charge samples places where the background's attraction is weaker. The estimate has one gap: a Gaussian has tails beyond $r=L$, where the expansion fails. The next section treats them without approximation.

## 4. The full identity

**Periodic energy.** The lattice density has Fourier coefficients $n_G/L^3$, with $n_G=e^{-G^2s^2/2}$. Poisson's equation gives the potential coefficients $4\pi n_G/(G^2L^3)$ for $\mathbf G\ne0$; the $\mathbf G=0$ coefficient is zero by convention. Integrating one charge against this potential,

$$\frac{\varepsilon E_{\rm per}}{q^2}=\frac{4\pi}{L^3}\sum_{\mathbf G\ne0}\frac{e^{-G^2s^2}}{G^2}.$$

**Isolated energy.** The sum becomes an integral:

$$\frac{\varepsilon E_{\rm iso}}{q^2}=\int\frac{d^3G}{(2\pi)^3}\frac{4\pi}{G^2}e^{-G^2s^2}=\frac2\pi\int_0^\infty e^{-G^2s^2}dG=\frac1{\sqrt\pi\,s}.$$

**Differentiation.** A derivative with respect to $s^2$ removes the awkward $1/G^2$:

$$\frac{dS}{d(s^2)}=-\frac{4\pi}{L^3}\sum_{\mathbf G\ne0}e^{-G^2s^2}+\frac1{2\sqrt\pi\,s^3}.$$

**Poisson summation.** Place on every lattice site a normalized Gaussian of variance $2s^2$ per axis. This periodic function has Fourier coefficients $e^{-G^2s^2}/L^3$. Writing its value at the origin in both ways gives

$$\frac1{L^3}\sum_{\mathbf G}e^{-G^2s^2}=\frac1{(4\pi s^2)^{3/2}}\sum_{\mathbf R}e^{-R^2/4s^2}.$$

Multiply by $4\pi$. The prefactor on the right becomes $4\pi/(8\pi^{3/2}s^3)=1/(2\sqrt\pi s^3)$. The $\mathbf R=0$ term therefore cancels the isolated term in the derivative. The sum in the derivative lacks $\mathbf G=0$, and this leaves $+4\pi/L^3$:

$$\frac{dS}{d(s^2)}=\frac{4\pi}{L^3}-\frac1{2\sqrt\pi\,s^3}\sum_{\mathbf R\ne0}e^{-R^2/4s^2}.$$

As a numerical trial at $L=1$, $s=0.25$, where images overlap visibly, a central difference of the reciprocal-space energies gives a slope of 10.50876. The right-hand side gives the same figure; without images it would be $4\pi$.

**Integration.** Integrate from 0 to $s^2$, with $u$ the running squared width. In the image terms put $x=R/(2\sqrt u)$, so that $du/u^{3/2}=-4\,dx/R$:

$$\int_0^{s^2}\frac{e^{-R^2/4u}}{2\sqrt\pi\,u^{3/2}}du=\frac{2}{\sqrt\pi R}\int_{R/2s}^\infty e^{-x^2}dx=\frac{\operatorname{erfc}(R/2s)}R .$$

With $S(0)=-\alpha/L$ the result is

$$\boxed{E_{\rm per}-E_{\rm iso}=\frac{q^2}{\varepsilon}\Big[-\frac\alpha L+\frac{4\pi s^2}{L^3}-\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(R/2s)}R\Big]}$$

It holds for every ratio $s/L$ within the stated model. The overlap sum has a direct meaning: two Gaussian charges a distance $R$ apart interact as $\operatorname{erf}(R/2s)/R$, which is weaker than $1/R$ by $\operatorname{erfc}(R/2s)/R$.

## 5. Limits

**Narrow charge.** For $x>0$,

$$\int_x^\infty e^{-t^2}dt<\int_x^\infty\frac tx\,e^{-t^2}dt=\frac{e^{-x^2}}{2x},$$

so $\operatorname{erfc}x<e^{-x^2}/(\sqrt\pi x)$. The six nearest images then contribute less than

$$\frac{12\,s}{\sqrt\pi L^2}\,e^{-L^2/4s^2}.$$

Farther shells carry smaller exponentials. At fixed $s$ the overlap vanishes faster than any power of $1/L$, so the inverse-length and inverse-volume terms are the only powers.

**Wide charge.** For $s\gg L$ the Gaussians merge into a uniform density that cancels the background, and $E_{\rm per}\to0$. Then $S\to-1/(\sqrt\pi s)$. The two power terms alone would grow as $s^2$; the overlap sum cancels that growth.

**Width tied to the cell.** If the charge is not bound and spreads so that $s=tL$ with $t$ fixed, then $4\pi s^2/L^3=4\pi t^2/L$. Every term scales as $1/L$, and the separation into two powers is lost. Localization is therefore a real condition.

**The constant again.** Solving the identity for $\alpha$, with $t=s/L$ and $G=2\pi m/L$,

$$\alpha=4\pi t^2+\frac1{\sqrt\pi t}-\sum_{\mathbf m\ne0}\frac{\operatorname{erfc}(m/2t)}m-\frac1\pi\sum_{\mathbf m\ne0}\frac{e^{-4\pi^2m^2t^2}}{m^2}.$$

The left side does not depend on $t$, so any convenient $t$ serves. At $t=0.2$ both sums converge quickly and give 2.837297, in agreement with the neutral cubes.

## 6. Numbers for a vacancy-like charge in GaAs

Take $q=-3$, a model of a triply negative gallium vacancy. Rough host values are a cubic lattice constant $a=0.565$ nm and a dielectric constant $\varepsilon=11$ for clamped ions. The width $s=0.15$ nm is chosen. Its root-mean-square radius is $\sqrt3\,s=0.26$ nm, slightly more than the bond length of 0.245 nm, so this is a broad charge that reaches the neighbouring atoms. In practical units the factor $e^2/2$ is 1 Ry bohr = 0.71998 eV nm, so

$$\frac{0.71998\times9}{11}=0.5891\ \text{eV nm},\qquad E_{\rm iso}=\frac{0.5891}{\sqrt\pi\times0.15}=2.216\ \text{eV}.$$

For a supercell of three cubic cells per side, $L=1.695$ nm (216 sites before the vacancy is made):

$$-\frac{0.5891\times2.8373}{1.695}=-0.986\ \text{eV},\qquad \frac{0.5891\times4\pi\times0.15^2}{1.695^3}=+0.034\ \text{eV}.$$

The sum is $-0.952$ eV, or $-0.0700$ Ry. The correction to add is $+0.952$ eV.

The table holds $s$ fixed and varies $L$. The column "solved" comes from putting the density on a grid of $64^3$ points, solving Poisson's equation by Fourier transform, and subtracting the isolated energy. All energies are in eV.

| $L$ (nm) | solved | one term | two terms |
|---|---|---|---|
| 0.565 | −2.0846 | −2.9582 | −2.0347 |
| 1.130 | −1.3637 | −1.4791 | −1.3637 |
| 1.695 | −0.9519 | −0.9861 | −0.9519 |
| 2.260 | −0.7251 | −0.7396 | −0.7251 |

In the smallest cell two terms miss by $-0.050$ eV, which is the overlap sum. Doubling $L$ reduces the miss to $-3.13\times10^{-7}$ eV, just inside the nearest-image bound of $3.23\times10^{-7}$ eV. At 1.695 nm the overlap formula gives about $-3\times10^{-15}$ eV. No single power of $L$ fits both steps: the first would need about $L^{-17}$, the second about $L^{-46}$.

## 7. Generalizing the shape

Section 3 used the spherical shape to remove $K_4$. A vacancy has four neighbours, so replace the Gaussian by four equal lobes at tetrahedral directions, a distance $d$ from the centre. The separations between different lobes are of the type $(0,2,2)\,d/\sqrt3$, for which

$$K_4=\frac{d^4}{9}\Big(16+16-\frac35\,64\Big)=-\frac{32}{45}d^4 .$$

Of the 16 ordered pairs of lobes, 12 are of this type and 4 have zero separation. The average is $-\tfrac{8}{15}d^4$. Smearing each lobe spherically leaves the average of a harmonic function unchanged. A term in $L^{-5}$ therefore survives.

Put the lobes at half the bond length, $d=0.122$ nm, and keep the second moment fixed by choosing the lobe width $\sqrt{s^2-d^2/3}=0.132$ nm. The two power terms are then unchanged. Direct reciprocal-space sums leave a remainder of $-4.0\times10^{-5}$ eV at $L=1.695$ nm and $-9.4\times10^{-6}$ eV at 2.260 nm. Between these cells it falls as $L^{-5.02}$, close to the leading power. The absence of an $L^{-5}$ term thus depends on the shape, but for this charge the term is negligible in energy.

## 8. Generalizing the screening

A real crystal screens long waves fully and short waves hardly at all. A simple interpolation with a length $\lambda$ is

$$\frac1{\varepsilon(G)}=\frac1\varepsilon+\Big(1-\frac1\varepsilon\Big)\frac{G^2\lambda^2}{1+G^2\lambda^2}.$$

Multiplying by $4\pi/G^2$ adds to the local interaction the short-ranged kernel

$$4\pi\Big(1-\frac1\varepsilon\Big)\frac{\lambda^2}{1+G^2\lambda^2}.$$

By Poisson summation its full lattice sum equals the isolated integral plus image terms, which are exponentially small when $L\gg s,\lambda$. The neutral cell has no $\mathbf G=0$ component, so that one term is missing from the periodic energy:

$$\Delta E_{\rm nonlocal}\simeq-\frac{4\pi q^2}{L^3}\Big(1-\frac1\varepsilon\Big)\lambda^2 .$$

The limit $\lambda\to0$ restores the local result. The powers of $L$ survive in this model, but the inverse-volume coefficient changes.

For an estimate, take $\lambda$ as the Thomas–Fermi length of a free-electron gas with the 32 valence electrons per cubic cell of GaAs. With $k_F=(3\pi^2\,32/a^3)^{1/3}$ and $\lambda^{-2}=4k_F/(\pi a_0)$, where $a_0$ is the bohr, $\lambda=0.049$ nm. The shift at $L=1.695$ nm is $-0.036$ eV, against $+0.034$ eV from the finite width. The inverse-volume total becomes $-0.002$ eV: it nearly cancels and changes sign. With so crude a $\lambda$, neither the small remainder nor its sign is reliable. What the estimate shows is that the width alone does not fix this coefficient in a real crystal.

**Beside the real case.** The lattice constant and dielectric constants are rough GaAs values; the single Gaussian and its width are model choices, not a computed vacancy density. The largest effect sized here is the response of the ions. If they relax, the static constant, roughly 13, replaces 11, and the difference moves from $-0.952$ to $-0.805$ eV, a change of about 0.15 eV. An assumed relative drift of the dielectric constant by $10^{-4}$ per kelvin over 300 K would change it by 0.028 eV. The dielectric constant must therefore match the treatment of the ions in the calculation being corrected. The correction is also only the electrostatic part of a formation energy, which further needs a consistent potential reference for the band edge and the Fermi level.
